# Self-bias of a capacitively coupled electrode with resistive sheaths: verification in Python

```python
"""Self-bias of a capacitively coupled electrode with purely resistive sheaths.

Result under test: Vdc = -V0 cos(pi A1/(A1+A2)) for V0 >> Te.
A1, A2: driven and grounded areas; V0: rf amplitude; Te: electron temperature
in volts; R: random electron flux / ion flux at a sheath edge.
The driven voltage is Vdc + V0 cos(phase). Both sheath edges have equal density.
Inside the functions all potentials are in units of Te.
The reference bias comes from bisection of the current balance and a cycle mean.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint
from scipy.optimize import brentq
from scipy.special import ive

ion_mass = 40 * const.atomic_mass
R = math.sqrt(ion_mass / (2 * math.pi * const.m_e))


def plasma_potential(v, a1, a2):
    """Bisect the sum of the two wall currents for the plasma potential."""
    v = np.asarray(v, dtype=float)
    low = math.log(R) + np.minimum(v, 0) - 1
    high = math.log(R) + np.maximum(v, 0) + 1
    for _ in range(60):
        mid = 0.5 * (low + high)
        total = (a1 * (1 - R * np.exp(np.minimum(v - mid, 600)))
                 + a2 * (1 - R * np.exp(np.minimum(-mid, 600))))
        low = np.where(total < 0, mid, low)
        high = np.where(total < 0, high, mid)
    return 0.5 * (low + high)


def driven_current(v, a1, a2):
    """Current from plasma to driven electrode, in units of J times area."""
    return a1 * (1 - R * np.exp(v - plasma_potential(v, a1, a2)))


N = 8192
phase = 2 * np.pi * (np.arange(N) + 0.5) / N


def numerical_bias(amplitude, a1, a2):
    """Bias at which the cycle-averaged current vanishes."""
    def mean_current(b):
        return np.mean(driven_current(b + amplitude * np.cos(phase), a1, a2)) / a1
    return brentq(mean_current, -amplitude, amplitude, xtol=1e-10)


# Closed current-voltage curve against the bisected current balance.
v_test = np.linspace(-8, 8, 33)
for ratio in (0.5, 1.0, 3.0, 10.0):
    closed = ratio * (1 - np.exp(v_test)) / (np.exp(v_test) + ratio)
    assert np.allclose(driven_current(v_test, 1.0, ratio), closed, atol=1e-9)

# Sharp limit, its corrections, the duty fraction and the mean sheath drops.
big = 1000.0
for ratio in (0.5, 1.0, 3.0, 10.0):
    f = 1 / (1 + ratio)
    c, s = math.cos(math.pi * f), math.sin(math.pi * f)
    b = numerical_bias(big, 1.0, ratio)
    assert abs(b / big + c) < 0.004          # remainder is ln(A2/A1) Te/V0
    series = -big * c + math.log(ratio) + math.pi**2 * c / (6 * big * s**2)
    assert abs(b - series) < 1e-3            # next order of the expansion
    v = b + big * np.cos(phase)
    assert abs(np.mean(v > 0) - f) < 0.005
    p = plasma_potential(v, 1.0, ratio)
    assert abs(np.mean(p - v) / big - ((1 - f) * c + s / math.pi)) < 0.01
    assert abs(np.mean(p) / big - (s / math.pi - f * c)) < 0.01

# Vanishingly small electrode at fixed amplitude: a different limit.
small_bias = numerical_bias(20.0, 1e-6, 1.0)
bessel_bias = -(20.0 + math.log(ive(0, 20.0)))
assert abs(small_bias - bessel_bias) < 1e-3
assert small_bias + 20.0 > 2.0

# Worked example, SI units inside, engineering units in the output.
A1, A2 = 300e-4, 900e-4
V0, Te, density, freq = 200.0, 3.0, 1e17, 100e3
block_cap, gap, nu_e = 10e-6, 0.10, 5e7
pressure_mtorr, gas_temp, sigma_ion = 10.0, 300.0, 1e-18
f = A1 / (A1 + A2)
c, s = math.cos(math.pi * f), math.sin(math.pi * f)
amp = V0 / Te
ideal = -V0 * c
bias_te = numerical_bias(amp, A1, A2)
bias = Te * bias_te
shift1 = Te * math.log(A2 / A1)
shift2 = math.pi**2 * Te**2 * c / (6 * V0 * s**2)
assert abs(bias - ideal - shift1 - shift2) < 0.02

v = bias_te + amp * np.cos(phase)
p = plasma_potential(v, A1, A2)
drop1, drop2 = p - v, p
assert abs(drop1.min() - math.log(R * f)) < 1e-6
assert abs(drop2.min() - math.log(R * (1 - f))) < 1e-6
assert drop1.min() > 0 and drop2.min() > 0

bohm = math.sqrt(const.e * Te / ion_mass)
J = const.e * density * bohm
debye = math.sqrt(const.epsilon_0 * Te / (density * const.e))


def wall_field(x):
    """Wall field in units of Te/debye for a quasi-static Bohm sheath."""
    return np.sqrt(2 * (np.sqrt(1 + 2 * x) + np.exp(-x) - 2))


def field_slope(x):
    x = max(x, 1e-3)
    g = math.sqrt(2 * (math.sqrt(1 + 2 * x) + math.exp(-x) - 2))
    return (1 / math.sqrt(1 + 2 * x) - math.exp(-x)) / g


def bias_with_displacement(frequency):
    """Bias in volts when sheath charging is kept in the current balance."""
    kappa = const.epsilon_0 * Te * 2 * math.pi * frequency / (debye * J)
    times = np.linspace(0, 4 * math.pi, 401)

    def mean_current(b):
        def rates(state, t):
            pot = state[0]
            volt = b + amp * math.cos(t)
            i1 = f * (1 - R * math.exp(min(volt - pot, 300)))
            i2 = (1 - f) * (1 - R * math.exp(min(-pot, 300)))
            c1 = kappa * f * field_slope(pot - volt)
            c2 = kappa * (1 - f) * field_slope(pot)
            slope = (-c1 * amp * math.sin(t) - i1 - i2) / (c1 + c2)
            return [slope, i1]
        start = float(plasma_potential(b + amp, A1, A2))
        path = odeint(rates, [start, 0.0], times, rtol=1e-9, atol=1e-9,
                      mxstep=20000)
        return (path[400, 1] - path[200, 1]) / (2 * math.pi)
    return Te * brentq(mean_current, bias_te - 10, bias_te + 10, xtol=1e-6)


bias_slow = bias_with_displacement(1e3)
assert abs(bias_slow - bias) < 0.01          # slow drive must be resistive
bias_disp = bias_with_displacement(freq)
bias_disp4 = bias_with_displacement(4 * freq)
assert abs(bias_disp - bias) < abs(shift1)
kappa = const.epsilon_0 * Te * 2 * math.pi * freq / (debye * J)
disp_peak = kappa * np.max(np.abs(np.gradient(wall_field(drop1), phase)))

bias_mismatch = Te * numerical_bias(amp, 1.1 * A1, A2)
current = J * driven_current(v, A1, A2)
charge = np.sum(np.maximum(current, 0)) / N / freq
ripple = charge / block_cap
bulk_drop = const.m_e * nu_e * gap * np.max(np.abs(current)) / (
    A1 * density * const.e**2)
max_drop = Te * drop1.max()
width = math.sqrt(2) / 3 * debye * (2 * max_drop / Te)**0.75
transit = 3 * width / math.sqrt(2 * const.e * max_drop / ion_mass)
edge_speed = width * 2 * freq / bohm
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temp)
ion_path = 1 / (gas_density * sigma_ion)

print(f"INPUT areas A1, A2: {A1*1e4:.0f}, {A2*1e4:.0f} cm2")
print(f"INPUT amplitude V0: {V0:.0f} V; Te: {Te:.0f} eV; V0/Te: {amp:.1f}")
print(f"INPUT sheath-edge density: {density*1e-6:.1e} cm-3")
print(f"INPUT ion mass: {ion_mass/const.atomic_mass:.0f} u")
print(f"INPUT frequency: {freq*1e-3:.0f} kHz")
print(f"INPUT blocking capacitor: {block_cap*1e6:.0f} uF")
print(f"INPUT gap: {gap*100:.0f} cm; electron collisions: {nu_e:.0e} s-1")
print(f"INPUT gas: {pressure_mtorr:.0f} mTorr, {gas_temp:.0f} K")
print(f"INPUT ion-neutral cross section: {sigma_ion*1e4:.0e} cm2")
print(f"area fraction f: {f:.4f}; cos(pi f): {c:.4f}")
print(f"flux ratio R: {R:.1f}; floating drop: {Te*math.log(R):.2f} V")
print(f"Bohm speed: {bohm*100:.3e} cm/s; J: {J*0.1:.3f} mA/cm2")
print(f"ideal self-bias: {ideal:.2f} V")
print(f"finite-Te self-bias, numerical: {bias:.2f} V")
print(f"first Te correction: {shift1:.3f} V; second: {shift2:.3f} V")
print(f"fraction of cycle with V > 0, numerical: {np.mean(v > 0):.4f}")
print(f"driven voltage max, min: {bias+V0:.1f}, {bias-V0:.1f} V")
print(f"current to driven electrode max: {current.max():.3f} A")
print(f"current to driven electrode min: {current.min():.3f} A")
print(f"mean drop, driven sheath, numerical: {Te*drop1.mean():.1f} V")
print(f"mean drop, driven sheath, ideal: {V0*((1-f)*c+s/math.pi):.1f} V")
print(f"mean drop, ground sheath, numerical: {Te*drop2.mean():.1f} V")
print(f"mean drop, ground sheath, ideal: {V0*(s/math.pi-f*c):.1f} V")
print(f"minimum drop, driven sheath: {Te*drop1.min():.2f} V")
print(f"minimum drop, ground sheath: {Te*drop2.min():.2f} V")
for ratio in (1.0, 3.0, 10.0):
    formula = -math.cos(math.pi / (1 + ratio))
    found = numerical_bias(amp, 1.0, ratio) / amp
    print(f"A2/A1 = {ratio:.0f}: Vdc/V0 ideal {formula:.4f}, "
          f"numerical {found:.4f}")
for strength in (5.0, 20.0, 100.0, 1000.0):
    found = numerical_bias(strength, A1, A2) / strength
    print(f"V0/Te = {strength:.0f}, A2/A1 = 3: Vdc/V0 numerical {found:.4f}")
print(f"tiny electrode, V0/Te = 20: Vdc/Te numerical {small_bias:.4f}")
print(f"tiny electrode, V0/Te = 20: -ln I0 = {bessel_bias:.4f}")
print(f"NEGLECTED displacement, shift at 100 kHz: {bias_disp-bias:.3f} V")
print(f"NEGLECTED displacement, shift at 400 kHz: {bias_disp4-bias:.3f} V")
print(f"peak displacement / ion current, driven sheath: {disp_peak:.3f}")
print(f"NEGLECTED 10% more flux at A1, shift: {bias_mismatch-bias:.2f} V")
print(f"NEGLECTED capacitor ripple, peak to peak: {ripple:.2f} V")
print(f"NEGLECTED peak bulk resistive drop: {bulk_drop:.2f} V")
print(f"maximum driven sheath drop: {max_drop:.1f} V")
print(f"Child-law sheath width at that drop: {width*1e3:.2f} mm")
print(f"Child-law ion transit time / rf period: {transit*freq:.4f}")
print(f"mean sheath-edge speed / Bohm speed, if width fell to zero: {edge_speed:.3f}")
print(f"ion mean free path: {ion_path*1e3:.2f} mm")
print("checks complete")
```

Printed output:

```
INPUT areas A1, A2: 300, 900 cm2
INPUT amplitude V0: 200 V; Te: 3 eV; V0/Te: 66.7
INPUT sheath-edge density: 1.0e+11 cm-3
INPUT ion mass: 40 u
INPUT frequency: 100 kHz
INPUT blocking capacitor: 10 uF
INPUT gap: 10 cm; electron collisions: 5e+07 s-1
INPUT gas: 10 mTorr, 300 K
INPUT ion-neutral cross section: 1e-14 cm2
area fraction f: 0.2500; cos(pi f): 0.7071
flux ratio R: 107.7; floating drop: 14.04 V
Bohm speed: 2.690e+05 cm/s; J: 4.310 mA/cm2
ideal self-bias: -141.42 V
finite-Te self-bias, numerical: -138.02 V
first Te correction: 3.296 V; second: 0.105 V
fraction of cycle with V > 0, numerical: 0.2576
driven voltage max, min: 62.0, -338.0 V
current to driven electrode max: 1.293 A
current to driven electrode min: -3.879 A
mean drop, driven sheath, numerical: 160.9 V
mean drop, driven sheath, ideal: 151.1 V
mean drop, ground sheath, numerical: 22.9 V
mean drop, ground sheath, ideal: 9.7 V
minimum drop, driven sheath: 9.88 V
minimum drop, ground sheath: 13.18 V
A2/A1 = 1: Vdc/V0 ideal -0.0000, numerical -0.0000
A2/A1 = 3: Vdc/V0 ideal -0.7071, numerical -0.6901
A2/A1 = 10: Vdc/V0 ideal -0.9595, numerical -0.9205
V0/Te = 5, A2/A1 = 3: Vdc/V0 numerical -0.4441
V0/Te = 20, A2/A1 = 3: Vdc/V0 numerical -0.6455
V0/Te = 100, A2/A1 = 3: Vdc/V0 numerical -0.6959
V0/Te = 1000, A2/A1 = 3: Vdc/V0 numerical -0.7060
tiny electrode, V0/Te = 20: Vdc/Te numerical -17.5896
tiny electrode, V0/Te = 20: -ln I0 = -17.5896
NEGLECTED displacement, shift at 100 kHz: -0.004 V
NEGLECTED displacement, shift at 400 kHz: -0.058 V
peak displacement / ion current, driven sheath: 0.069
NEGLECTED 10% more flux at A1, shift: 8.05 V
NEGLECTED capacitor ripple, peak to peak: 0.95 V
NEGLECTED peak bulk resistive drop: 0.23 V
maximum driven sheath drop: 351.2 V
Child-law sheath width at that drop: 1.15 mm
Child-law ion transit time / rf period: 0.0084
mean sheath-edge speed / Bohm speed, if width fell to zero: 0.085
ion mean free path: 3.11 mm
checks complete
```
